# Doping Profiles from the Slope of Inverse Squared MOS Capacitance

A gate voltage above the flat-band value drives holes in a p-type semiconductor away from the insulator and leaves ionized acceptors behind. As long as no inversion layer forms, a slightly larger voltage drives the holes back a little further. The small-signal capacitance tells how far from the interface this extra charge appears, and the change of capacitance with voltage tells how much charge is needed to move the boundary. Can the doping at the boundary be found from these two pieces of information, and what must be assumed about the boundary to do so?

## Charge, voltage and capacitance

Let \(x\) increase from the insulator interface, \(x=0\), into the semiconductor. The acceptor density \(N(x)\) is fully ionized and fixed, and \(p(x)\) is the hole density. Electrons are left out. Once the surface would invert in equilibrium, this requires a voltage sweep too fast for minority carriers to accumulate, a condition called deep depletion. Interface traps are at first taken to have fixed occupation.

The potential \(\phi(x)\) is zero in the deep, field-free bulk, and \(\psi=\phi(0)\). The charge density is \(q(p-N)\), with \(q>0\) the elementary charge, so Poisson's equation with permittivity \(\varepsilon\) reads

\[
\phi''=\frac{q}{\varepsilon}(N-p). \tag{1}
\]

Let \(Q\) be the magnitude of the negative semiconductor charge per area. Integrating (1) over the semiconductor, with \(\phi'\to0\) in the bulk, gives

\[
Q=q\int_0^\infty (N-p)\,dx=-\varepsilon\phi'(0). \tag{2}
\]

The first moment of (1) gives the potential. Integration by parts yields \(\int_0^\infty x\phi''dx=[x\phi']_0^\infty-\int_0^\infty\phi'dx=\phi(0)\), because the field vanishes fast enough in the bulk. Hence

\[
\psi=\frac{q}{\varepsilon}\int_0^\infty x(N-p)\,dx. \tag{3}
\]

The insulator, of capacitance \(C_{ox}\) per area, carries the voltage \(Q/C_{ox}\). The gate voltage is therefore

\[
V=V_0+\psi+\frac{Q}{C_{ox}}, \tag{4}
\]

where \(V_0\) collects the work-function difference and all fixed charge. With \(C=dQ/dV\) and \(C_s=dQ/d\psi\), dividing the differential of (4) by \(dQ\) gives

\[
\frac1C=\frac1{C_{ox}}+\frac1{C_s}. \tag{5}
\]

## What the data give before the depletion approximation

A small change of bias alters \(p\) but not \(N\). From (2) and (3),

\[
\delta Q=q\int_0^\infty(-\delta p)\,dx,\qquad
\delta\psi=\frac q\varepsilon\int_0^\infty x(-\delta p)\,dx. \tag{6}
\]

Their ratio is the mean position of the removed holes divided by \(\varepsilon\). Calling this mean position \(\bar x\), and using (5),

\[
\bar x=\varepsilon\frac{d\psi}{dQ}=\frac{\varepsilon}{C_s}
=\varepsilon\left(\frac1C-\frac1{C_{ox}}\right). \tag{7}
\]

No shape has been assumed for the hole distribution. Within this one-dimensional electrostatic model, the capacitance measures the centroid of the response charge, whether that charge is narrow or broad.

Now consider the slope \(S=d(1/C^2)/dV\). The chain rule gives

\[
S=\frac2C\frac{d(1/C)}{dV}
=\frac2C\frac{d(1/C_s)}{d\psi}\frac{d\psi}{dV}, \tag{8}
\]

since \(C_{ox}\) is constant. The last factor follows from \(dQ=C\,dV=C_s\,d\psi\), so \(d\psi/dV=C/C_s\). The total capacitance cancels:

\[
S=\frac{2}{C_s}\frac{d(1/C_s)}{d\psi}
=\frac{d(1/C_s^2)}{d\psi}. \tag{9}
\]

The slope against gate voltage equals the slope that the semiconductor alone would give against its own surface potential. Substituting \(1/C_s=\bar x/\varepsilon\) and \(C_s\,d\psi=dQ\) in the first form of (9),

\[
S=\frac{2}{\varepsilon}\frac{d\bar x}{C_s\,d\psi}
=\frac2\varepsilon\frac{d\bar x}{dQ}. \tag{10}
\]

Define the apparent doping by the slope formula,

\[
N_{app}=\frac{2}{q\varepsilon S}=\frac1q\frac{dQ}{d\bar x}. \tag{11}
\]

This is the charge, in units of \(q\), needed per unit advance of the centroid. It is not yet a statement about acceptors at a particular depth.

## Where the depletion approximation enters

The depletion approximation makes two separate claims. The first is that the holes end at a sharp edge \(W\): \(p=0\) for \(x<W\), while for \(x>W\) the hole density keeps its undisturbed value \(p_0(x)\). Moving the edge by \(dW\) then removes the holes in one thin layer, and (6) becomes

\[
dQ=q\,p_0(W)\,dW,\qquad
d\psi=\frac{q}{\varepsilon}W\,p_0(W)\,dW. \tag{12}
\]

Division gives \(\bar x=\varepsilon\,d\psi/dQ=W\). The centroid is now the edge, and (11) gives \(N_{app}=p_0(W)\): a sharp edge by itself returns the majority-carrier density.

The second claim is that the material beyond the edge is neutral, \(p_0=N\). With both claims,

\[
\boxed{\;
N(W)=\frac{2}{q\varepsilon}\left[\frac{d(1/C^2)}{dV}\right]^{-1},
\qquad
W=\varepsilon\left(\frac1C-\frac1{C_{ox}}\right).
\;} \tag{13}
\]

For n-type material the depleting voltage has the opposite sign, and the magnitude of the slope is used. If the total capacitance \(C_{tot}=AC\) of a device of area \(A\) is plotted, then \(1/C_{tot}^2=1/(A^2C^2)\), and the first formula becomes \(N=2/[q\varepsilon A^2|d(1/C_{tot}^2)/dV|]\). A Schottky contact is the case \(1/C_{ox}=0\), with \(V\) counted positive in the reverse direction.

The insulator capacitance appears in the depth but not in the doping. In (13), a wrong value of \(1/C_{ox}\) therefore shifts the whole profile in depth without changing the densities assigned to it. The trap correction (30) below does depend on \(C_{ox}\).

The second claim can be checked for graded doping. In the undisturbed bulk the holes obey Boltzmann statistics, so \(\phi=-V_T\ln p_0+\text{const}\), with \(V_T=kT/q\). Inserting this in (1) gives \(-V_T(\ln p_0)''=q(N-p_0)/\varepsilon\), or

\[
\frac{p_0-N}{N}=L_D^2\,(\ln p_0)''
\simeq L_D^2\,(\ln N)'',
\qquad L_D=\sqrt{\frac{\varepsilon V_T}{qN}}. \tag{14}
\]

The last step replaces \(p_0\) by \(N\) inside a term that is assumed to be small. Neutrality thus requires \(L_D^2|(\ln N)''|\ll1\): over one Debye length \(L_D\), the logarithmic slope of the doping must change by much less than \(1/L_D\). An exponential profile without ends would be neutral however steep it is, because the field that holds the carriers in place is then uniform. In a short, steep exponential stretch between flatter regions, neutrality can fail even where \((\ln N)''=0\), because the disturbance from the ends reaches into it. The same length sets the width of the hole edge in deeply depleted uniform material: with \(p=Ne^{-\phi/V_T}\), equation (1) written in terms of \(\phi/V_T\) and \(x/L_D\) contains no other parameter.

## Uniform doping: the straight line and its thermal correction

For constant \(N\), the depletion approximation in (2) and (3) gives \(Q=qNW\) and \(\psi=qNW^2/(2\varepsilon)\). Let \(V_{FB}\) be the voltage at which \(\psi=Q=0\). Then (4) reads

\[
V-V_{FB}=\frac{qNW^2}{2\varepsilon}+\frac{qNW}{C_{ox}}. \tag{15}
\]

Squaring \(1/C=1/C_{ox}+W/\varepsilon\) and using (15) to replace the terms containing \(W\),

\[
\frac1{C^2}=\frac1{C_{ox}^2}+\frac{2W}{\varepsilon C_{ox}}+\frac{W^2}{\varepsilon^2}
=\frac1{C_{ox}^2}+\frac{2(V-V_{FB})}{q\varepsilon N}. \tag{16}
\]

The plot is a straight line. Its extrapolation reaches zero at \(V-V_{FB}=-q\varepsilon N/(2C_{ox}^2)\).

Mobile holes can be restored without further approximation in this case. With \(p=Ne^{-\phi/V_T}\), multiply (1) by \(\phi'\) and integrate from the bulk, where \(\phi=\phi'=0\):

\[
\frac12\phi'^2=\frac{qN}{\varepsilon}
\left(\phi-V_T+V_Te^{-\phi/V_T}\right). \tag{17}
\]

At the surface, put \(u=\psi/V_T\) and use \(Q=-\varepsilon\phi'(0)\):

\[
Q^2=2\varepsilon qNV_T\,(u-1+e^{-u}). \tag{18}
\]

Differentiating with respect to \(\psi=V_Tu\) gives \(2Q\,C_s=2\varepsilon qN(1-e^{-u})\). Solving for \(1/C_s\), squaring, and inserting (18),

\[
\frac1{C_s^2}=\frac{2V_T}{q\varepsilon N}\,g(u),\qquad
g(u)=\frac{u-1+e^{-u}}{(1-e^{-u})^2}. \tag{19}
\]

Equation (9) now gives \(S=2g'(u)/(q\varepsilon N)\), because \(d\psi=V_T\,du\). Hence

\[
\frac{N_{app}}N=\frac1{g'(u)}. \tag{20}
\]

Near flat band the numerator of \(g\) is \(u^2/2-u^3/6+\dots\) and the denominator is \(u^2(1-u+\dots)\). Thus \(g=(1/2-u/6)(1+u)+\dots=1/2+u/3+\dots\), and \(g'(0)=1/3\). The slope formula returns three times the true doping. The depth it assigns there is \(\varepsilon/C_s=\sqrt{\varepsilon V_T/(qN)}=L_D\), although no depleted layer exists.

For large \(u\), expanding the denominator gives \(g=u-1+(2u-1)e^{-u}+\dots\). Differentiation and inversion give

\[
\frac{N_{app}}N\simeq1+(2u-3)e^{-u}. \tag{21}
\]

The error in the slope therefore dies out exponentially with band bending. The constant \(-1\) in \(g\) survives. With the exponentials dropped, (18) gives \(Q=qNW\) and \(\psi=V_T+qNW^2/(2\varepsilon)\), where \(W=\varepsilon/C_s\). Comparison with (15) shows that the whole line is displaced by \(V_T\), so its intercept is

\[
V_{int}=V_{FB}+V_T-\frac{q\varepsilon N}{2C_{ox}^2}. \tag{22}
\]

The thermal tail of the holes thus affects the intercept even where it no longer affects the doping obtained from the slope.

## A numerical extraction

Take a model structure at 300 K with relative permittivities 12 for the semiconductor and 4 for a 10 nm insulator. Then \(\varepsilon=1.0625\times10^{-10}\) F/m and \(C_{ox}=354.17\) nF/cm². The doping is

\[
N(x)=N_1\left[1+\frac12\left(1+\tanh\frac{x-150\ \text{nm}}{80\ \text{nm}}\right)\right],
\quad N_1=10^{17}\ \text{cm}^{-3}. \tag{23}
\]

It rises from near \(10^{17}\) to \(2\times10^{17}\) cm⁻³. A numerical solution of (1), with Boltzmann holes and no electrons, supplies the capacitance data. In silicon, equilibrium inversion would stop the edge near 100 nm at this doping, so the deeper points require deep depletion. At a depth of 240 nm the surface field is 0.5 MV/cm, close to the avalanche field of silicon of roughly 0.6 MV/cm; breakdown, which the model omits, limits the depth that can be profiled. Two bias points are

- \(V=2.89488\) V, \(C=59.747\) nF/cm², \(1/C^2=2.801347\times10^6\) m⁴/F²;
- \(V=3.01497\) V, \(C=58.764\) nF/cm², \(1/C^2=2.895872\times10^6\) m⁴/F².

The additive constant in \(V\) is irrelevant to the slope. The finite difference is

\[
S=\frac{(2.895872-2.801347)\times10^6}{3.01497-2.89488}
=7.871\times10^5\ \frac{\text{m}^4}{\text{F}^2\,\text{V}}. \tag{24}
\]

With \(q=1.6022\times10^{-19}\) C, equation (13) gives

\[
N=\frac{2}{(1.6022\times10^{-19})(1.0625\times10^{-10})(7.871\times10^5)}
=1.493\times10^{23}\ \text{m}^{-3}, \tag{25}
\]

or \(1.493\times10^{17}\) cm⁻³. For the depth, the two values of \(1/C\) are 1673.7 and 1701.7 m²/F, with mean 1687.7 m²/F, while \(1/C_{ox}=282.4\) m²/F. Therefore

\[
W=(1.0625\times10^{-10})(1687.7-282.4)\ \text{m}
=149.3\ \text{nm}. \tag{26}
\]

The doping put into the model at that depth is \(1.496\times10^{17}\) cm⁻³. The extracted value is low by 0.2% of the actual one.

At the five depths sampled between 58 and 240 nm, the error runs from \(+0.57\%\) to \(-0.36\%\) of the local doping. Its sign follows the curvature of \(\ln N\), as (14) suggests. At 58.1 nm, differentiating (23) twice gives \((\ln N)''\simeq3.5\times10^{-5}\) nm⁻², and \(L_D^2\simeq157\) nm². Equation (14) then predicts a hole excess of 0.55%, against the extracted excess of 0.57%. At 199.7 nm the corresponding values are \(-4.0\times10^{-5}\) nm⁻² and 97 nm², which give \(-0.38\%\) against \(-0.36\%\). In this smooth profile the extraction thus lies close to the undisturbed hole density, as (12) suggests. This is not a general law: at flat band in uniform material, (20) gives \(N_{app}=3N\) although \(p_0=N\).

## Two limits on resolution

The first limit is the surface. For uniform doping of \(10^{17}\) cm⁻³, where \(L_D=13.1\) nm, the numerical solution gives \(N_{app}/N=3.00\) at flat band, 1.47 at \(u=2\), 1.05 at \(u=5\) and 1.0008 at \(u=10\). The last two correspond to apparent depths of 2.85 and 4.24 Debye lengths. For a 5% error in this uniform case, about three Debye lengths next to the interface must be discarded.

The same calculation gives an extrapolated intercept of \(-42.0\) mV from flat band, whereas (16) predicts \(-67.9\) mV. The difference is 25.9 mV, equal to \(kT/q\) as required by (22).

The second limit is an abrupt change of doping. Replace the 80 nm in (23) by 1 nm. The actual rise from 10% to 90% of the doping step then occupies about 2 nm, but the extracted rise occupies 36 nm, or 2.8 Debye lengths of the lightly doped side. Among the 86 bias points of the scan, the largest error is 31% of the actual doping at the assigned depth; points between them can give a somewhat larger one. Taking finer voltage steps does not remove this error. It is mainly a failure of neutrality: holes diffuse from the heavily doped side to the lightly doped side, so the undisturbed density \(p_0\) itself changes over a few Debye lengths. By (12), even a perfectly sharp hole edge would return this smooth \(p_0\) and not the abrupt \(N\). Well away from the step, at both ends of the scan, the extracted doping agrees with the actual value within 3%.

## Interface traps

Traps whose occupation stays fixed during both the sweep and the small signal add a constant to (4), and the result (13) is unchanged. Suppose instead that they follow the slow sweep but not the high-frequency signal. As \(\psi\) rises they capture electrons, and the gate must supply an additional positive charge \(Q_{it}\). Let \(C_{it}=dQ_{it}/d\psi\). The voltage balance becomes

\[
V=V_0+\psi+\frac{Q+Q_{it}}{C_{ox}}. \tag{27}
\]

Define \(C_{LF}=d(Q+Q_{it})/dV\), the capacitance when traps respond but minority carriers still do not. Differentiating (27) with respect to \(V\) gives

\[
\frac{d\psi}{dV}=1-\frac{C_{LF}}{C_{ox}}. \tag{28}
\]

The high-frequency capacitance \(C_{HF}\) sees frozen traps, so \(1/C_{HF}=1/C_{ox}+W/\varepsilon\) still holds. In the depletion approximation \(dW/d\psi=\varepsilon/(qNW)\), and therefore

\[
\frac{d(1/C_{HF}^2)}{dV}
=\frac{2}{C_{HF}}\frac1\varepsilon\frac{dW}{d\psi}\frac{d\psi}{dV}
=\frac{2}{qN\,W C_{HF}}\left(1-\frac{C_{LF}}{C_{ox}}\right). \tag{29}
\]

Multiplying the series formula by \(\varepsilon C_{HF}\) gives \(WC_{HF}=\varepsilon(1-C_{HF}/C_{ox})\). Solving (29) for the doping,

\[
N(W)=\frac{2}{q\varepsilon}\,
\frac{1-C_{LF}/C_{ox}}{1-C_{HF}/C_{ox}}
\left[\frac{d(1/C_{HF}^2)}{dV}\right]^{-1}. \tag{30}
\]

The series combinations give \(1-C_{HF}/C_{ox}=C_{ox}/(C_{ox}+C_s)\) and \(1-C_{LF}/C_{ox}=C_{ox}/(C_{ox}+C_s+C_{it})\). Omitting the correction therefore multiplies the doping by

\[
\frac{N_{app}}N=1+\frac{C_{it}}{C_{ox}+C_s}. \tag{31}
\]

The traps stretch the voltage axis, reduce the slope, and make the semiconductor look more heavily doped.

For \(10^{12}\) traps per cm² and eV in the structure (23), \(C_{it}=160.2\) nF/cm². In the depletion model at a depth of 80 nm, \(C_{HF}=96.59\) and \(C_{LF}=160.36\) nF/cm². The uncorrected slope gives \(1.526\times10^{17}\) cm⁻³, and (30) reduces it to

\[
1.526\times10^{17}\times
\frac{1-160.36/354.17}{1-96.59/354.17}
=1.148\times10^{17}\ \text{cm}^{-3}, \tag{32}
\]

which agrees with the doping put in. Without the correction the result is 33% too high, while the depth is still right. The corrected value depends on \(C_{ox}\): taking \(1/C_{ox}\) 10% too large lowers it here by about 5%. A sweep slow enough for the traps usually also lets minority carriers accumulate, so in practice (30) applies only before strong inversion; the band bending at 80 nm, about 0.53 V, is below the roughly 0.84 V at which silicon of this doping would invert strongly.

If the traps follow the small signal as well, the depth also fails. The measured capacitance then contains \(C_s+C_{it}\) in place of \(C_s\), and (13) assigns the depth \(\varepsilon/(C_s+C_{it})\), which is too small. Equation (30) cannot repair this, because it needs a capacitance measured with the traps frozen.

## Computed values

```
thermal voltage kT/q: 25.852 mV at 300 K
semiconductor permittivity: 1.06250e-10 F/m
insulator: 10 nm, Cox = 354.168 nF/cm^2
Debye length at 1.0e+17 cm^-3: 13.09 nm
Debye length at 2.0e+17 cm^-3: 9.26 nm
Worked pair, smooth doping (V up to a constant):
  V = 2.89488 V, C = 59.74707 nF/cm^2, 1/C^2 = 2.801347e+06 m^4/F^2
  V = 3.01497 V, C = 58.76386 nF/cm^2, 1/C^2 = 2.895872e+06 m^4/F^2
  slope of 1/C^2: 7.87116e+05 m^4/(F^2 V)
  depth: 149.32 nm
  extracted doping: 1.4926e+17 cm^-3
  actual doping there: 1.4958e+17 cm^-3
Smooth doping: depth (nm), extracted, actual (cm^-3), error (%)
  58.11  1.0975e+17  1.0913e+17  +0.57
  98.83  1.2231e+17  1.2177e+17  +0.45
  149.33  1.4927e+17  1.4958e+17  -0.21
  199.72  1.7696e+17  1.7761e+17  -0.36
  239.89  1.9005e+17  1.9044e+17  -0.21
Uniform doping: psi/(kT/q), depth/Debye length, extracted/actual
  0  1.000  2.9983
  2  1.743  1.4680
  5  2.850  1.0508
  10  4.243  1.0008
  20  6.164  1.0000
  40  8.832  1.0000
  intercept of 1/C^2 from flat band: -42.01 mV
  depletion-model intercept: -67.86 mV
  difference: 25.85 mV
Abrupt step: actual 10-90% width 2.27 nm
  extracted 10-90% width 36.15 nm = 2.76 Debye lengths (low side)
  largest local error: 31.1 %
Slow traps: 1.0e+12 cm^-2 eV^-1, depth 80 nm
  C_HF = 96.591, C_LF = 160.356, C_it = 160.218 nF/cm^2
  uncorrected doping: 1.5258e+17 cm^-3
  corrected doping: 1.1481e+17 cm^-3
  actual doping: 1.1480e+17 cm^-3
  overestimate factor: 1.3290
```
